**Spectral weights of a supercell state and their sum**

The program tests that a normalised supercell state with wave vector $\mathbf K$ has weights $W(\mathbf k_i)=\sum_{\mathbf g}|C(\mathbf G_i+\mathbf g)|^2$ that sum to one over the $N$ primitive wave vectors $\mathbf k_i=\mathbf K+\mathbf G_i$. Here $C$ are plane-wave coefficients, $\mathbf g$ primitive reciprocal vectors, and $\mathbf G_i$ supercell reciprocal vectors distinct modulo $\mathbf g$. It asserts that these weights agree with overlaps on the eigenstates of three reference crystals and with a translation projector applied in real space. Further assertions cover the orbital formula on a disordered chain, the overlap metric, a degenerate level, the perfect-crystal resolvent and the second-order loss of weight. For a 16-atom Si-Ge cell with 25% Ge, the lowest conduction state has weight 0.959 at its valley, and the eight weights sum to one. The output also shows how the valley weight responds to atomic arrangement, relaxation, independent random displacements of roughly thermal size, cutoff and the small-wave-vector potential. The form factors are rough, and the small cell gives no scattering rate.

## Numerical verification

```python
# RESULT UNDER TEST: a normalised supercell Bloch state psi with wave vector K
# has weights W(k_i) = sum_g |C(G_i+g)|^2 on the N primitive wave vectors
# k_i = K+G_i, equal to sum_n |<k_i n|psi>|^2, and sum_i W(k_i) = 1.
# C: plane-wave coefficients; g: primitive reciprocal vectors;
# G_i: supercell reciprocal vectors, distinct modulo g; N: cells per supercell.
# Example: 16-atom Si-Ge alloy cell, local pseudopotential, energies in eV,
# lengths in nm. Form factors and material inputs are rough typical values.
import itertools
import numpy as np
from scipy import constants as const
from scipy.interpolate import PchipInterpolator
from scipy.linalg import eigh

rng = np.random.default_rng(7)

# ---- folding count and character orthogonality, non-diagonal supercell ----
M = np.array([[2, 1, 0], [0, 2, 1], [1, 0, 1]])
det = int(round(np.linalg.det(M)))
adj = np.rint(det * np.linalg.inv(M)).astype(int)
g_classes, r_classes = {}, {}
for v in itertools.product(range(-4, 5), repeat=3):
    v = np.array(v)
    g_classes.setdefault(tuple((adj @ v) % det), v)
    r_classes.setdefault(tuple((v @ adj) % det), v)
assert len(g_classes) == len(r_classes) == abs(det)
g_coord = np.array([adj @ v / det for v in g_classes.values()])
r_coord = np.array(list(r_classes.values()))
characters = np.exp(2j * np.pi * r_coord @ g_coord.T)
assert np.allclose(characters.conj().T @ characters, abs(det) * np.eye(abs(det)))


# ---- localized orbitals: disordered two-orbital chain ----
def chain(onsite, inner, outer, phase):
    """Chain matrix; phase is the Bloch factor for crossing its end."""
    size = len(onsite)
    mat = np.diag(np.asarray(onsite, dtype=complex))
    for left in range(0, size, 2):
        mat[left, left + 1] += inner
        mat[left + 1, left] += inner
        right = (left + 2) % size
        hop = outer * (phase if left + 2 == size else 1.0)
        mat[left + 1, right] += hop
        mat[right, left + 1] += np.conj(hop)
    return mat


n_cell, n_rep = 6, 5
ring_cells = n_cell * n_rep
K_chain = 2 * np.pi * 2 / ring_cells
twist = np.exp(1j * K_chain * n_cell)
onsite = np.tile([0.0, 1.0], n_cell) + rng.normal(0, 0.5, 2 * n_cell)
H_chain = chain(onsite, -1.0, -0.7, twist)
e_chain, c_chain = eigh(H_chain)
state = c_chain[:, 3]
ring_state = np.concatenate([twist**r * state for r in range(n_rep)]) / np.sqrt(n_rep)
H_ring = chain(np.tile(onsite, n_rep), -1.0, -0.7, 1.0)
assert np.allclose(H_ring @ ring_state, e_chain[3] * ring_state)
cells = np.arange(n_cell)
k_chain = K_chain + 2 * np.pi * np.arange(n_cell) / n_cell


def orbital_weights(coef):
    c = coef.reshape(n_cell, 2)
    return np.array([np.sum(abs(np.exp(-1j * k * cells) @ c)**2) / n_cell
                     for k in k_chain])


w_direct = []
for k in k_chain:
    vec = eigh(chain([0.0, 1.0], -1.0, -0.7, np.exp(1j * k)))[1]
    bloch = np.kron(np.exp(1j * k * np.arange(ring_cells))[:, None], vec)
    w_direct.append(np.sum(abs(bloch.conj().T @ ring_state)**2) / ring_cells)
w_chain = orbital_weights(state)
assert np.allclose(w_chain, w_direct, atol=1e-11)
assert abs(sum(w_direct) - 1) < 1e-11

S_chain = chain(np.ones(2 * n_cell), 0.15, 0.10, twist)
c_over = eigh(H_chain, S_chain)[1][:, 0]
naive_sum = orbital_weights(c_over).sum()
metric_sum = 0.0
for k in k_chain:
    amp = np.exp(-1j * k * cells) @ c_over.reshape(n_cell, 2) / n_cell
    part = np.outer(np.exp(1j * k * cells), amp).ravel()
    metric_sum += (part.conj() @ S_chain @ part).real
assert abs(metric_sum - 1) < 1e-10 and abs(naive_sum - 1) > 0.01

# ---- Si-Ge pseudopotential model ----
x_ge, a_si, a_ge = 0.25, 0.543, 0.566
a = (1 - x_ge) * a_si + x_ge * a_ge
unit_k = 2 * np.pi / a
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
rydberg = const.value("Rydberg constant times hc in eV")
nodes = [0, 3, 8, 11, 16]              # squared wave vector in (2 pi/a)^2
ff_si = np.array([-0.60, -0.21, 0.04, 0.08, 0.0])   # Ry
ff_ge = np.array([-0.60, -0.23, 0.01, 0.06, 0.0])   # Ry
cutoff = 92.0
prim = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
recip = 2 * np.pi * np.linalg.inv(prim).T
super_recip = recip / 2
labels = np.array(list(itertools.product((0, 1), repeat=3)))
N = len(labels)
tau = a / 4 * np.ones(3)
basis_atoms = np.array([np.zeros(3), tau])
atoms = np.vstack([labels @ prim, labels @ prim + tau])
n_val = 2 * len(atoms)                 # four valence electrons, two per band
ints = np.array(list(itertools.product(range(-9, 10), repeat=3)))


def hamiltonian(K, rec, pos, share, ecut=cutoff, ge_values=ff_ge):
    """share: Ge fraction of each site; returns plane-wave integers and H."""
    kinetic = kin * np.sum((K + ints @ rec)**2, axis=1)
    keep = kinetic <= ecut
    idx = ints[keep]
    span = int(np.ptp(idx, axis=0).max())
    ax = np.arange(-span, span + 1)
    G = np.stack(np.meshgrid(ax, ax, ax, indexing="ij"), -1) @ rec
    q2 = np.minimum(np.sum(G**2, axis=-1) / unit_k**2, 16.0)
    v_si = PchipInterpolator(nodes, ff_si * rydberg)(q2)
    v_ge = PchipInterpolator(nodes, ge_values * rydberg)(q2)
    phases = np.exp(-1j * (G @ pos.T)) / len(pos)
    pot = v_si * phases.sum(-1) + (v_ge - v_si) * (phases @ share)
    pot[span, span, span] = 0.0        # energy zero
    d = idx[:, None] - idx[None] + span
    H = pot[d[..., 0], d[..., 1], d[..., 2]]
    H[np.diag_indices(len(idx))] += kinetic[keep]
    return idx, H


def weights(idx, C):
    cls = (idx % 2) @ np.array([4, 2, 1])
    return np.array([np.sum(abs(C[cls == i])**2, axis=0) for i in range(N)])


K = unit_k * np.array([0.85, 0, 0])
k_list = K + labels @ super_recip
share = np.zeros(len(atoms))
ge_sites = [0, 3, 8 + 4, 8 + 6]        # two Ge atoms on each sublattice
share[ge_sites] = 1.0
uniform = np.full(len(atoms), x_ge)
idx, H = hamiltonian(K, super_recip, atoms, share)
E, C = eigh(H)
W = weights(idx, C)
psi = C[:, n_val]
w = W[:, n_val]
lookup = {tuple(m): p for p, m in enumerate(idx)}


def primitive_states(i, fraction):
    """All primitive eigenstates at k_i, written in the supercell basis."""
    n, h = hamiltonian(k_list[i], recip, basis_atoms, np.full(2, fraction))
    e, v = eigh(h)
    out = np.zeros((len(idx), len(e)), complex)
    out[[lookup[tuple(labels[i] + 2 * m)] for m in n]] = v
    return e, out


# overlaps with primitive eigenstates, for three different reference crystals
for fraction in (0.0, x_ge, 1.0):
    reference = [primitive_states(i, fraction) for i in range(N)]
    overlap_w = [np.sum(abs(v.conj().T @ psi)**2) for _, v in reference]
    assert np.allclose(overlap_w, w, atol=1e-10)
virtual = [primitive_states(i, x_ge) for i in range(N)]
assert np.allclose(W.sum(axis=1), [len(e) for e, _ in virtual], atol=1e-8)

# translation projector applied to the wave function in real space
ng = 16
assert abs(idx).max() < ng // 2
u = np.zeros((ng, ng, ng), complex)
u[tuple((idx % ng).T)] = psi
u = np.fft.ifftn(u) * ng**3
frac = np.stack(np.meshgrid(*[np.arange(ng) / ng] * 3, indexing="ij"), -1)
r_grid = frac @ (2 * prim)
w_real = []
for k in k_list:
    projected = np.zeros_like(u)
    for cell in labels:
        R = cell @ prim
        shifted = np.roll(u, tuple(-cell * ng // 2), axis=(0, 1, 2))
        projected += np.exp(-1j * k @ R) * np.exp(1j * (r_grid + R) @ K) * shifted / N
    w_real.append(np.mean(abs(projected)**2))
assert np.allclose(w_real, w, atol=1e-10) and abs(sum(w_real) - 1) < 1e-10

# perfect crystal: the weighted resolvent returns the primitive bands
_, H_vca = hamiltonian(K, super_recip, atoms, uniform)
E_p, C_p = eigh(H_vca)
W_p = weights(idx, C_p)
z = 5.0 + 0.3j
for i in range(N):
    assert abs(np.sum(W_p[i] / (E_p - z)) - np.sum(1 / (virtual[i][0] - z))) < 1e-7

# degenerate level of the perfect crystal at K = 0
idx0, H0 = hamiltonian(np.zeros(3), super_recip, atoms, uniform)
E0, C0 = eigh(H0)
group = np.where(abs(E0 - E0[n_val]) < 1e-6)[0]
mix = np.linalg.qr(rng.normal(size=(len(group),) * 2))[0]
w_before = weights(idx0, C0[:, group])
w_after = weights(idx0, C0[:, group] @ mix)
assert np.allclose(w_before.sum(1), w_after.sum(1), atol=1e-9)
assert np.allclose(w_before.sum(1), np.rint(w_before.sum(1)), atol=1e-7)
assert abs(w_before - w_after).max() > 0.01

# loss of weight by weak disorder
dV = H - H_vca
same = np.all(idx % 2 == 0, axis=1)
assert abs(dV[np.ix_(same, same)]).max() < 1e-10
e_start, v_start = virtual[0][0][4], virtual[0][1][:, 4]
loss_pt = sum(np.sum(abs(v.conj().T @ dV @ v_start)**2 / (e_start - e)**2)
              for e, v in virtual[1:])


def valley_weight(matrix, indices=idx):
    vec = eigh(matrix, subset_by_index=[n_val, n_val])[1]
    return weights(indices, vec)[0, 0]


scale = 0.1
loss_small = np.mean([1 - valley_weight(H_vca + s * scale * dV) for s in (1, -1)])
assert abs(loss_small / scale**2 / loss_pt - 1) < 0.02
assert np.argmax(w) == 0 and w[0] > 0.5

# ---- sizes of neglected effects ----
arrangements = []
for _ in range(6):
    trial = np.zeros(len(atoms))
    trial[rng.choice(8, 2, replace=False)] = 1
    trial[8 + rng.choice(8, 2, replace=False)] = 1
    arrangements.append(valley_weight(hamiltonian(K, super_recip, atoms, trial)[1]))
push, bond = 0.003, a * np.sqrt(3) / 4
relaxed = atoms.copy()
for ge in ge_sites:
    for si in np.where(share == 0)[0]:
        for image in itertools.product((-1, 0, 1), repeat=3):
            d = atoms[si] - atoms[ge] + np.array(image) @ (2 * prim)
            if np.linalg.norm(d) < 1.1 * bond:
                relaxed[si] += push * d / np.linalg.norm(d)
w_relaxed = valley_weight(hamiltonian(K, super_recip, relaxed, share)[1])
rms = 0.008
thermal = [1 - valley_weight(hamiltonian(K, super_recip,
           atoms + rng.normal(0, rms, atoms.shape), uniform)[1]) for _ in range(4)]
high_cut = 130.0
idx_h, H_h = hamiltonian(K, super_recip, atoms, share, ecut=high_cut)
w_cut = valley_weight(H_h, idx_h)
ge_changed = ff_ge.copy()
ge_changed[0] += 0.05
w_smallq = valley_weight(hamiltonian(K, super_recip, atoms, share,
                                     ge_values=ge_changed)[1])
scan = np.arange(0.70, 1.001, 0.01)
band = [eigh(hamiltonian(unit_k * np.array([s, 0, 0]), recip, basis_atoms,
             np.full(2, x_ge))[1], eigvals_only=True)[4] for s in scan]
top = eigh(hamiltonian(np.zeros(3), recip, basis_atoms, np.full(2, x_ge))[1],
           eigvals_only=True)[3]
spin_orbit = (1 - x_ge) * 0.04 + x_ge * 0.30
vertical = virtual[0][0][4] - virtual[0][0][3]
mismatch = a / a_si - 1
strain_split = 9.0 * (1 + 0.77) * mismatch
kT = const.k * 300 / const.e

# ---- printed results ----
print(f"non-diagonal supercell: det M = {det}, folded vectors = {len(g_classes)}")
print(f"chain weights (6 k values): {np.round(w_chain, 4)}")
print(f"chain weight sum: {w_chain.sum():.10f}")
print(f"overlapping orbitals, plain sum: {naive_sum:.4f}")
print(f"overlapping orbitals, sum with metric: {metric_sum:.10f}")
print(f"Ge fraction: {x_ge}, lattice constant: {a:.5f} nm")
print(f"atoms: {len(atoms)}, primitive cells N: {N}, Ge atoms: {len(ge_sites)}")
print(f"form-factor nodes q^2: {nodes} (2pi/a)^2")
print(f"Si form factors: {ff_si} Ry")
print(f"Ge form factors: {ff_ge} Ry")
print(f"cutoff: {cutoff:.0f} eV, supercell plane waves: {len(idx)}")
print(f"K along x: 0.85 x 2pi/a = {K[0]:.3f} 1/nm")
print("k_i (2pi/a) | virtual-crystal band 5 above valence top (eV) | weight")
for i in range(N):
    images = k_list[i] / unit_k + ints @ recip / unit_k
    short = images[np.argmin(np.round(np.sum(images**2, axis=1), 8))]
    short = np.round(short, 3) + 0.0
    print(f"  {short} | {virtual[i][0][4] - top:.3f} | {w[i]:.6f}")
print(f"sum of the eight weights: {w.sum():.12f}")
print(f"sum from real-space projection: {sum(w_real):.12f}")
one_band = abs(v_start.conj() @ psi)**2
print(f"part of valley weight in band 5 alone: {one_band:.6f}")
print(f"alloy level above virtual valence top: {E[n_val] - top:.4f} eV")
print(f"alloy shift of the valley level: {1e3 * (E[n_val] - e_start):.2f} meV")
print(f"next alloy level higher by: {1e3 * (E[n_val + 1] - E[n_val]):.1f} meV")
print(f"valley weight of next level: {W[0, n_val + 1]:.6f}")
print(f"weight lost from valley, full: {1 - w[0]:.6f}")
print(f"weight lost, second order: {loss_pt:.6f}")
print(f"disorder x {scale}: loss/scale^2 = {loss_small / scale**2:.6f}")
print(f"K=0 perfect crystal: degenerate states = {len(group)}")
print(f"  level-summed weights: {np.round(w_before.sum(1), 6) + 0.0}")
print(f"  largest single-weight change on rotation: {abs(w_before - w_after).max():.3f}")
print(f"virtual valley minimum at: {scan[np.argmin(band)]:.2f} x 2pi/a")
print(f"virtual indirect gap: {min(band) - top:.3f} eV")
print(f"six arrangements, valley weight: {min(arrangements):.4f} to {max(arrangements):.4f}")
print(f"Si neighbours pushed {push} nm: valley weight {w_relaxed:.6f}")
print(f"independent shifts, rms {rms} nm per axis (300 K size, rough): mean loss {np.mean(thermal):.5f}")
print(f"  four snapshots: {min(thermal):.5f} to {max(thermal):.5f}")
print(f"cutoff {high_cut:.0f} eV: valley weight {w_cut:.6f}")
print(f"Ge form factor at q=0 raised 0.05 Ry: valley weight {w_smallq:.6f}")
print(f"spin-orbit splitting (rough): {spin_orbit:.3f} eV, vertical gap {vertical:.2f} eV")
print(f"  mixing estimate (splitting/3/gap)^2: {(spin_orbit / 3 / vertical)**2:.1e}")
print(f"mismatch to Si: {100 * mismatch:.2f} %, valley splitting ~ {strain_split:.2f} eV")
print(f"thermal energy at 300 K: {1e3 * kT:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
non-diagonal supercell: det M = 5, folded vectors = 5
chain weights (6 k values): [0.0333 0.2269 0.0404 0.0188 0.649  0.0317]
chain weight sum: 1.0000000000
overlapping orbitals, plain sum: 0.8166
overlapping orbitals, sum with metric: 1.0000000000
Ge fraction: 0.25, lattice constant: 0.54875 nm
atoms: 16, primitive cells N: 8, Ge atoms: 4
form-factor nodes q^2: [0, 3, 8, 11, 16] (2pi/a)^2
Si form factors: [-0.6  -0.21  0.04  0.08  0.  ] Ry
Ge form factors: [-0.6  -0.23  0.01  0.06  0.  ] Ry
cutoff: 92 eV, supercell plane waves: 665
K along x: 0.85 x 2pi/a = 9.732 1/nm
k_i (2pi/a) | virtual-crystal band 5 above valence top (eV) | weight
  [0.85 0.   0.  ] | 0.798 | 0.958683
  [ 0.35 -0.5   0.5 ] | 2.142 | 0.005591
  [ 0.35  0.5  -0.5 ] | 2.142 | 0.000042
  [-0.15  0.    0.  ] | 3.022 | 0.002673
  [0.35 0.5  0.5 ] | 2.142 | 0.013576
  [-0.15  0.   -1.  ] | 1.450 | 0.014623
  [-0.15 -1.    0.  ] | 1.450 | 0.000136
  [ 0.35 -0.5  -0.5 ] | 2.142 | 0.004676
sum of the eight weights: 1.000000000000
sum from real-space projection: 1.000000000000
part of valley weight in band 5 alone: 0.958022
alloy level above virtual valence top: 0.7514 eV
alloy shift of the valley level: -46.68 meV
next alloy level higher by: 508.9 meV
valley weight of next level: 0.504085
weight lost from valley, full: 0.041317
weight lost, second order: 0.028267
disorder x 0.1: loss/scale^2 = 0.028291
K=0 perfect crystal: degenerate states = 6
  level-summed weights: [0. 0. 0. 2. 0. 2. 2. 0.]
  largest single-weight change on rotation: 0.629
virtual valley minimum at: 0.85 x 2pi/a
virtual indirect gap: 0.798 eV
six arrangements, valley weight: 0.9433 to 0.9664
Si neighbours pushed 0.003 nm: valley weight 0.931413
independent shifts, rms 0.008 nm per axis (300 K size, rough): mean loss 0.09726
  four snapshots: 0.08508 to 0.12058
cutoff 130 eV: valley weight 0.958300
Ge form factor at q=0 raised 0.05 Ry: valley weight 0.957036
spin-orbit splitting (rough): 0.105 eV, vertical gap 3.67 eV
  mixing estimate (splitting/3/gap)^2: 9.1e-05
mismatch to Si: 1.06 %, valley splitting ~ 0.17 eV
thermal energy at 300 K: 25.85 meV
finished without a failed check
```
